# Choosing the Damping of Discrete Leads for Finite-Temperature Currents: a numerical check

```python
"""
Result under test: a chain between two combs of lead levels, each level damped
toward its Fermi occupation, has a steady current that grows linearly with weak
damping, falls inversely with strong damping, and approximates the Landauer
current in between, if the level spacing is small enough.
Symbols: gamma = damping (hbar times rate, eV), spacing = lead level spacing,
width = lead broadening Gamma0 of an end site, half_band = D (band is -D..D),
J = particle current times hbar for one spin (eV). Current = 2 e J / hbar.
"""
import numpy as np
from scipy import constants as sc
from scipy.optimize import minimize_scalar, brentq
from scipy.special import expit

temperature, bias = 300.0, 0.2
kT = sc.k * temperature / sc.e
hop, width, half_band, n_levels = 1.0, 1.5, 3.0, 100
spacing = 2 * half_band / n_levels
chain = np.zeros(3)
bonds = np.full(2, hop)
microamp = 2 * sc.e**2 / sc.hbar * 1e6      # J in eV -> current in uA


def fermi(energy, mu):
    return expit(-(energy - mu) / kT)


def correlation(h, damping, occupation):
    """Steady C_ij = <c_j^dagger c_i> of the damped quadratic model."""
    e, v = np.linalg.eig(h - 0.5j * np.diag(damping))
    vi = np.linalg.inv(v)
    source = (vi * (damping * occupation)) @ vi.conj().T
    y = source / (1j * (e[:, None] - e.conj()[None, :]))
    return v @ y @ v.conj().T


def build(sites, hops, n, gam0, right_shift=0.0):
    d = 2 * half_band / n
    levels = -half_band + (np.arange(n) + 0.5) * d
    v = np.sqrt(gam0 * d / (2 * np.pi))
    m = len(sites)
    h = np.diag(np.concatenate([levels, sites, levels + right_shift]))
    for j in range(m - 1):
        h[n + j, n + j + 1] = h[n + j + 1, n + j] = hops[j]
    h[:n, n] = h[n, :n] = v
    h[n + m:, n + m - 1] = h[n + m - 1, n + m:] = v
    return h, levels, v


def steady(gamma, sites=chain, hops=bonds, n=n_levels, gam0=width,
           volt=bias, right_shift=0.0):
    h, levels, v = build(sites, hops, n, gam0, right_shift)
    m = len(sites)
    damping = np.full(2 * n + m, float(gamma))
    damping[n:n + m] = 0.0
    occ = np.concatenate([fermi(levels, volt / 2), np.zeros(m),
                          fermi(levels + right_shift, -volt / 2)])
    c = correlation(h, damping, occ)
    return 2 * v * np.sum(c[:n, n].imag), c


def current(gamma, **kw):
    return steady(gamma, **kw)[0]


def end_green_sq(omega, sites, hops, sigma):
    """|G_1M|^2 for a chain with the same self-energy on both ends."""
    m = len(sites)
    before, det = 1.0, omega - sites[0] - sigma - (sigma if m == 1 else 0)
    for j in range(1, m):
        diag = omega - sites[j] - (sigma if j == m - 1 else 0)
        before, det = det, diag * det - hops[j - 1]**2 * before
    return np.prod(np.asarray(hops, float)**2) / np.abs(det)**2


def band_sigma(z, gam0):
    return gam0 / (2 * np.pi) * (np.log(z + half_band) - np.log(z - half_band))


def transmission(omega, sites, hops, gam0):
    sigma = band_sigma(omega + 0j, gam0)
    return gam0**2 * end_green_sq(omega, sites, hops, sigma)


node, weight = np.polynomial.legendre.leggauss(80)
reach = bias / 2 + 25 * kT
node, weight = node * reach, weight * reach
window = fermi(node, bias / 2) - fermi(node, -bias / 2)


def landauer(sites=chain, hops=bonds, gam0=width):
    t = transmission(node, sites, hops, gam0)
    return np.sum(weight * window * t) / (2 * np.pi)


def continuum(gamma):
    """Damped leads with infinitely dense levels, by quadrature."""
    theta = (np.arange(4000) + 0.5) * np.pi / 4000 - np.pi / 2
    omega = node[:, None] + gamma / 2 * np.tan(theta)[None, :]
    sigma = band_sigma(omega + 0.5j * gamma, width)
    kernel = width * (-2 * sigma.imag) * end_green_sq(omega, chain, bonds, sigma)
    return np.sum(weight * window * kernel.mean(axis=1)) / (2 * np.pi)


def comb_current(gamma, sites):
    """Landauer integral, phase-averaged comb, mirror-symmetric chain only."""
    t = transmission(node, sites, bonds, width)
    y = np.pi * gamma / spacing
    eff = t * np.sinh(y) * np.cosh(y) / (np.sinh(y)**2 + t)
    return np.sum(weight * window * eff) / (2 * np.pi)


def rel(a, b):
    return abs(a / b - 1)


# Many-body Lindblad steady state against the one-body equation (four modes)
h4 = np.array([[0.3, 0.5, 0, 0], [0.5, -0.2, 0.7, 0],
               [0, 0.7, 0.1, 0.4], [0, 0, 0.4, -0.3]])
damp4, occ4 = np.array([0.6, 0, 0, 0.6]), np.array([0.8, 0, 0, 0.3])
lower, parity, one = np.array([[0, 1], [0, 0]]), np.diag([1, -1]), np.eye(2)
ann = []
for i in range(4):
    op = np.eye(1)
    for j in range(4):
        op = np.kron(op, parity if j < i else (lower if j == i else one))
    ann.append(op)
ham = sum(h4[i, j] * ann[i].T @ ann[j] for i in range(4) for j in range(4))
ident = np.eye(16)
liou = -1j * (np.kron(ham, ident) - np.kron(ident, ham.T))
for i in (0, 3):
    for rate, jump in ((damp4[i] * occ4[i], ann[i].T),
                       (damp4[i] * (1 - occ4[i]), ann[i])):
        loss = jump.T @ jump
        liou = liou + rate * (np.kron(jump, jump) - 0.5 * np.kron(loss, ident)
                              - 0.5 * np.kron(ident, loss.T))
system = np.vstack([liou, ident.reshape(1, -1)])
target = np.zeros(257, complex)
target[-1] = 1
rho = np.linalg.lstsq(system, target, rcond=None)[0].reshape(16, 16)
c_many = np.array([[np.trace(rho @ ann[j].T @ ann[i]) for j in range(4)]
                   for i in range(4)])
many_body_error = np.max(np.abs(c_many - correlation(h4, damp4, occ4)))
assert many_body_error < 1e-9

# Frequency-integral form against the steady-state equation
g_low = 1.5 * spacing
J_low, C_low = steady(g_low)
_, levels, v_lead = build(chain, bonds, n_levels, width)
f_left, f_right = fermi(levels, bias / 2), fermi(levels, -bias / 2)
omega = np.linspace(-40, 40, 32001)
prop = v_lead**2 / (omega[:, None] + 0.5j * g_low - levels[None, :])
sigma = prop.sum(axis=1)
broad = -2 * prop.imag
pair = broad.sum(axis=1) * (broad @ (f_left - f_right))
J_freq = np.sum(pair * end_green_sq(omega, chain, bonds, sigma)) \
    * (omega[1] - omega[0]) / (2 * np.pi)
assert rel(J_freq, J_low) < 1e-5
injected = g_low * np.sum(f_left - np.diag(C_low).real[:n_levels])
assert rel(injected, J_low) < 1e-7

# Weak and strong damping
count = np.sum(f_left - f_right)
J_weak, J_strong = current(1e-5), current(1e3)
assert rel(J_weak, 0.5e-5 * count) < 1e-3
assert rel(J_strong, 2 * v_lead**2 * count / 1e3) < 1e-3
uneven = np.array([0.3, 0.0, -0.1])
h_uneven = build(uneven, bonds, n_levels, width)[0]
p = np.linalg.eigh(h_uneven)[1]**2
p_left, p_right = p[:n_levels], p[n_levels + 3:]
w = p_left.sum(axis=0) + p_right.sum(axis=0)
slope = np.sum(((f_left @ p_left) * p_right.sum(axis=0)
                - (f_right @ p_right) * p_left.sum(axis=0)) / w)
assert rel(current(1e-6, sites=uneven), 1e-6 * slope) < 1e-2

# Turnover, its edges and its most favourable damping
J0 = landauer()
grid = np.logspace(-5, 3, 17)
scan = np.array([current(g) for g in grid])
top = int(np.argmax(scan))
best = minimize_scalar(lambda x: -current(np.exp(x)), method="bounded",
                       bounds=(np.log(grid[top - 1]), np.log(grid[top + 1])),
                       options={"xatol": 2e-3})
g_best, J_best = np.exp(best.x), -best.fun


def edge(x):
    return current(np.exp(x)) - 0.95 * J_best


left_edge = np.exp(brentq(edge, np.log(1e-3), best.x, xtol=1e-3))
right_edge = np.exp(brentq(edge, best.x, np.log(10.0), xtol=1e-3))
kappa = (1 - continuum(spacing) / J0) / spacing
g_predicted = spacing / (2 * np.pi) * np.log(4 * np.pi / (kappa * spacing))
assert rel(g_predicted, g_best) < 0.10
assert rel(J_best, J0) < 0.05
J_cont = continuum(g_low)
assert rel(J_low, J_cont) < 2e-3
J_comb, J_comb_direct = comb_current(0.3 * spacing, chain), current(0.3 * spacing)
assert rel(J_comb, J_comb_direct) < 0.03
g_cross_weak = J0 / (0.5 * count)
g_cross_strong = 2 * v_lead**2 * count / J0
g_middle = np.sqrt(g_cross_weak * g_cross_strong)
J_middle = current(g_middle)
assert rel(J_middle, J0) > rel(J_best, J0)

# Linear extrapolation and refinement of the lead levels
extrapolated = {}
for n in (50, 100, 200):
    g = 1.5 * 2 * half_band / n
    extrapolated[n] = 2 * current(g, n=n) - current(2 * g, n=n)
assert rel(extrapolated[100], J0) < 0.01
assert rel(extrapolated[100], J0) < rel(J_low, J0)
assert rel(extrapolated[200], J0) < rel(extrapolated[50], J0)

# Narrow level: damping adds to the width of the resonance
narrow, g_narrow = 0.1, 2 * spacing
one_site, no_bond = np.zeros(1), np.zeros(0)
J_narrow = current(g_narrow, sites=one_site, hops=no_bond, gam0=narrow)
J_narrow_true = landauer(one_site, no_bond, narrow)
half = narrow + g_narrow / 2
J_narrow_formula = np.sum(weight * window * narrow * half
                          / (node**2 + half**2)) / (2 * np.pi)
assert rel(J_narrow, J_narrow_formula) < 0.03
assert rel(J_narrow, J_narrow_true) > 0.05

# Off-resonant chain: false hump from aligned levels
raised = chain + 3.0
T_raised = transmission(np.array([0.0]), raised, bonds, width)[0]
g_hump = np.sqrt(T_raised) * spacing / np.pi
J_hump, J_raised = current(g_hump, sites=raised), landauer(raised)
J_hump_formula = comb_current(g_hump, raised)
assert rel(J_hump, J_hump_formula) < 0.05
assert J_hump > 5 * J_raised
J_raised_low = current(g_low, sites=raised)

# Zero bias: equal bands give no current, unequal bands do
skew = np.array([0.5, 0.0, -0.2])
J_equal = current(g_low, sites=skew, volt=0.0)
J_unequal = current(g_low, sites=skew, volt=0.0, right_shift=1.2)
assert abs(J_equal) < 1e-9 * J0
assert abs(J_unequal) > 1e-4 * J0

# Size of neglected effects, all by the Landauer integral
ramp = bias / 4 * np.array([1.0, 0.0, -1.0])
change_ramp = landauer(ramp) / J0 - 1
site_error = 0.3
change_site = landauer(chain + site_error) / J0 - 1
charge = np.diag(C_low - steady(g_low, volt=0.0)[1]).real[n_levels:n_levels + 3]
repulsion = 2.0
change_charge = landauer(repulsion * charge) / J0 - 1
phonon, mass, decay = 0.015, 197 * sc.atomic_mass, 10.0   # eV, kg, 1/nm
freq = phonon * sc.e / sc.hbar
rms = np.sqrt(sc.hbar / (2 * mass * freq) / np.tanh(phonon / (2 * kT))) * 1e9
gh_x, gh_w = np.polynomial.hermite.hermgauss(5)
shifts, gh_w = np.sqrt(2) * rms * gh_x, gh_w / np.sqrt(np.pi)
J_vib = 0.0
for a, wa in zip(shifts, gh_w):
    for b, wb in zip(shifts, gh_w):
        for c, wc in zip(shifts, gh_w):
            moved = hop * np.exp(-decay * np.array([b - a, c - b]))
            J_vib += wa * wb * wc * landauer(chain, moved)
change_vib = J_vib / J0 - 1


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("temperature", temperature, "K")
show("thermal energy", kT, "eV")
show("bias", bias, "V")
print(f"hopping, lead width, half band: {hop}, {width}, {half_band} eV")
print(f"levels per lead: {n_levels}; spacing: {spacing:.4f} eV")
show("level coupling v", v_lead, "eV")
show("sum of occupation differences", count)
show("many-body check, largest difference", many_body_error, "", 2)
show("Landauer current", J0 * microamp, "uA", 5)
for g, J in zip(grid, scan):
    print(f"damping {g:.3e} eV: current {J * microamp:.5g} uA")
show("damping at maximum", g_best, "eV")
show("predicted damping at maximum", g_predicted, "eV")
show("linear loss coefficient kappa", kappa, "1/eV")
show("maximum current", J_best * microamp, "uA", 5)
show("maximum relative to Landauer", 100 * (J_best / J0 - 1), "%", 3)
print(f"5% plateau edges: {left_edge:.4f} and {right_edge:.4f} eV")
print(f"asymptote crossings: {g_cross_weak:.4f} and {g_cross_strong:.4f} eV")
show("geometric middle", g_middle, "eV")
show("error at geometric middle", 100 * (J_middle / J0 - 1), "%", 3)
print(f"at 0.3 spacing, solved and comb formula: "
      f"{J_comb_direct * microamp:.5g}, {J_comb * microamp:.5g} uA")
print(f"at 1.5 spacings, solved and continuum: "
      f"{J_low * microamp:.5g}, {J_cont * microamp:.5g} uA")
for n, J in extrapolated.items():
    print(f"extrapolated, {n} levels: {J * microamp:.5g} uA, "
          f"error {100 * (J / J0 - 1):.3f} %")
show("shift from 100 to 200 levels",
     (extrapolated[200] - extrapolated[100]) * microamp, "uA", 3)
print(f"narrow level: width {narrow} eV, damping {g_narrow:.3f} eV")
print(f"narrow solved, formula, Landauer: {J_narrow * microamp:.4g}, "
      f"{J_narrow_formula * microamp:.4g}, {J_narrow_true * microamp:.4g} uA")
print(f"off-resonant site energy: {raised[0]} eV; transmission {T_raised:.4g}")
show("false-hump damping", g_hump, "eV")
print(f"hump solved, formula, Landauer: {J_hump * microamp:.4g}, "
      f"{J_hump_formula * microamp:.4g}, {J_raised * microamp:.4g} uA")
show("off-resonant current at 1.5 spacings", J_raised_low * microamp, "uA")
print("unequal-band test: sites 0.5, 0, -0.2 eV; right band shifted 1.2 eV")
print(f"zero-bias current, equal and unequal bands: "
      f"{J_equal * microamp:.1e}, {J_unequal * microamp:.3g} uA")
show("potential ramp changes current by", 100 * change_ramp, "%", 2)
print(f"site error {site_error} eV changes current by {100 * change_site:.2g} %")
print("site occupation changes per spin:", np.round(charge, 4))
print(f"charging, U = {repulsion} eV, changes current by {100 * change_charge:.2g} %")
print(f"vibration: {1000 * phonon:.0f} meV, hopping decay {decay:.0f} /nm, "
      f"rms {1000 * rms:.2f} pm")
show("frozen vibrations change current by", 100 * change_vib, "%", 2)
show("electrical power", J0 * microamp * bias, "uW", 3)
print("every check passed")
```

Printed output:

```
temperature: 300 K
thermal energy: 0.02585 eV
bias: 0.2 V
hopping, lead width, half band: 1.0, 1.5, 3.0 eV
levels per lead: 100; spacing: 0.0600 eV
level coupling v: 0.1197 eV
sum of occupation differences: 3.335
many-body check, largest difference: 8.9e-16
Landauer current: 15.45 uA
damping 1.000e-05 eV: current 0.0081184 uA
damping 3.162e-05 eV: current 0.025673 uA
damping 1.000e-04 eV: current 0.081183 uA
damping 3.162e-04 eV: current 0.2567 uA
damping 1.000e-03 eV: current 0.81107 uA
damping 3.162e-03 eV: current 2.5432 uA
damping 1.000e-02 eV: current 7.4352 uA
damping 3.162e-02 eV: current 14.297 uA
damping 1.000e-01 eV: current 15.182 uA
damping 3.162e-01 eV: current 14.644 uA
damping 1.000e+00 eV: current 13.237 uA
damping 3.162e+00 eV: current 9.7233 uA
damping 1.000e+01 eV: current 4.3711 uA
damping 3.162e+01 eV: current 1.4614 uA
damping 1.000e+02 eV: current 0.46485 uA
damping 3.162e+02 eV: current 0.14708 uA
damping 1.000e+03 eV: current 0.046515 uA
damping at maximum: 0.06738 eV
predicted damping at maximum: 0.06736 eV
linear loss coefficient kappa: 0.181 1/eV
maximum current: 15.244 uA
maximum relative to Landauer: -1.33 %
5% plateau edges: 0.0335 and 0.3865 eV
asymptote crossings: 0.0190 and 3.0107 eV
geometric middle: 0.2394 eV
error at geometric middle: -4.03 %
at 0.3 spacing, solved and comb formula: 11.367, 11.392 uA
at 1.5 spacings, solved and continuum: 15.207, 15.201 uA
extrapolated, 50 levels: 16.005 uA, error 3.595 %
extrapolated, 100 levels: 15.439 uA, error -0.072 %
extrapolated, 200 levels: 15.441 uA, error -0.058 %
shift from 100 to 200 levels: 0.0021 uA
narrow level: width 0.1 eV, damping 0.120 eV
narrow solved, formula, Landauer: 8.42, 8.272, 11.48 uA
off-resonant site energy: 3.0 eV; transmission 0.004352
false-hump damping: 0.00126 eV
hump solved, formula, Landauer: 0.512, 0.5128, 0.06836 uA
off-resonant current at 1.5 spacings: 0.1775 uA
unequal-band test: sites 0.5, 0, -0.2 eV; right band shifted 1.2 eV
zero-bias current, equal and unequal bands: -1.6e-14, 0.617 uA
potential ramp changes current by: -0.0027 %
site error 0.3 eV changes current by -6.5 %
site occupation changes per spin: [-0.0002  0.      0.0002]
charging, U = 2.0 eV, changes current by -1.3e-07 %
vibration: 15 meV, hopping decay 10 /nm, rms 5.01 pm
frozen vibrations change current by: -1.5 %
electrical power: 3.09 uW
every check passed
```
